# Field heating against recoil loss for electrons in room-temperature helium: test program

```python
# Result under test: electrons with an assumed Maxwellian distribution,
# in a gas of atoms (mass ratio M = atom/electron),
# with constant elastic cross section sigma, have temperature Te at reduced field
#     E/N = sigma * sqrt(12/M * kTe*(kTe-kT)),
# so their mean energy is twice thermal at E/N = sigma*kT*sqrt(24/M).
# Reduced units in the tests: electron mass = kT = mean free path = 1.
# x = energy/kT, b = M*(force)^2/6 in these units.
# Example units: eV and angstrom; 1 V*angstrom^2 = 10 townsend (Td).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq

mass_ratio = sc.physical_constants["alpha particle mass"][0] / sc.m_e + 2.0

# ---- recoil loss from the collision itself, averaged over moving atoms ----
nodes, weights = np.polynomial.hermite_e.hermegauss(10)
weights = weights / weights.sum()
atom_unit = np.array(np.meshgrid(nodes, nodes, nodes, indexing="ij")).reshape(3, -1)
atom_weight = np.einsum("i,j,k->ijk", weights, weights, weights).ravel()
# These six directions average any quadratic function over the sphere exactly.
directions = np.vstack([np.eye(3), -np.eye(3)])


def recoil_loss(speed, M):
    electron = np.array([0.0, 0.0, speed])[:, None]
    atoms = atom_unit / np.sqrt(M)
    relative = np.linalg.norm(electron - atoms, axis=0)
    centre = (electron + M * atoms) / (1.0 + M)
    final_energy = np.zeros_like(relative)
    for direction in directions:
        final = centre + M / (1.0 + M) * relative * direction[:, None]
        final_energy += 0.5 * np.sum(final**2, axis=0) / 6.0
    return np.sum(atom_weight * relative * (0.5 * speed**2 - final_energy))


recoil_error = 0.0
for x in (0.5, 1.0, 3.0, 8.0):
    speed = np.sqrt(2.0 * x)
    formula = 2.0 / mass_ratio * speed * (x - 2.0)
    recoil_error = max(recoil_error, abs(recoil_loss(speed, mass_ratio) / formula - 1))
assert recoil_error < 3e-3  # neglected terms are of relative order 1/M

# ---- numerical power balance for Maxwellian electrons ----
speeds = np.linspace(0.0, 18.0, 361)
loss_table = np.array([0.0] + [recoil_loss(v, mass_ratio) for v in speeds[1:]])
balance_error = 0.0
for ratio in (2.0, 3.0):
    f0 = np.exp(-speeds**2 / (2.0 * ratio))
    norm = trapezoid(speeds**2 * f0, speeds)
    mean_loss = trapezoid(speeds**2 * f0 * loss_table, speeds) / norm
    slope = np.gradient(f0, speeds)
    drift_per_force = -trapezoid(speeds**2 * slope, speeds) / (3.0 * norm)
    force_squared = mean_loss / drift_per_force
    formula = 12.0 / mass_ratio * ratio * (ratio - 1.0)
    balance_error = max(balance_error, abs(force_squared / formula - 1.0))
assert balance_error < 4e-3  # speed grid and terms of relative order 1/M


# ---- distribution set by the field and recoil alone ----
def swarm_moment(power, b):
    return quad(lambda x: x**power * np.exp(-x + b * np.log1p(x / b)),
                0.0, 80.0, epsabs=1e-10, limit=200)[0]


def swarm_mean(b):
    return swarm_moment(1.5, b) / swarm_moment(0.5, b)


b_double = brentq(lambda b: swarm_mean(b) - 3.0, 1.0, 10.0)

# ---- Monte Carlo swarm: thermal atoms, exact collision kinematics ----
# A lighter atom shortens relaxation; corrections are of order 1/model_mass.
model_mass = 400.0
force = np.sqrt(6.0 * b_double / model_mass)
rng = np.random.default_rng(12345)
count, steps, burn, rate_cap = 4000, 10000, 4000, 9.0
velocity = rng.standard_normal((3, count))
energy_sum = drift_sum = 0.0
for step in range(steps):
    velocity[2] += force * rng.exponential(1.0 / rate_cap, count)
    if step >= burn:
        energy_sum += 0.5 * np.sum(velocity**2) / count
        drift_sum += velocity[2].mean()
    atoms = rng.standard_normal((3, count)) / np.sqrt(model_mass)
    difference = velocity - atoms
    relative = np.sqrt(np.sum(difference**2, axis=0))
    hit = np.flatnonzero(rng.random(count) * rate_cap < relative)
    cosine = rng.uniform(-1.0, 1.0, hit.size)
    angle = rng.uniform(0.0, 2.0 * np.pi, hit.size)
    sine = np.sqrt(1.0 - cosine**2)
    outgoing = np.array([sine * np.cos(angle), sine * np.sin(angle), cosine])
    centre = (velocity[:, hit] + model_mass * atoms[:, hit]) / (1.0 + model_mass)
    velocity[:, hit] = centre + model_mass / (1 + model_mass) * relative[hit] * outgoing
mc_energy = energy_sum / (steps - burn)
mc_drift = drift_sum / (steps - burn)
inverse_speed = swarm_moment(0.0, b_double) / swarm_moment(0.5, b_double) / np.sqrt(2)
theory_drift = 2.0 / 3.0 * force * inverse_speed
assert abs(mc_energy / 3.0 - 1.0) < 0.025  # sampling error plus order 1/M
assert abs(mc_drift / theory_drift - 1.0) < 0.04  # sampling error plus order 1/M

# ---- helium example ----
temperature, pressure_torr, sigma = 300.0, 760.0, 6.0
kT = sc.k * temperature / sc.e
kTe = 2.0 * kT
density = pressure_torr * sc.torr / (sc.k * temperature) * 1e-30
path = 1.0 / (density * sigma)
field_area = sigma * kT * np.sqrt(24.0 / mass_ratio)
maxwell_td = 10.0 * field_area
swarm_td = 10.0 * sigma * kT * np.sqrt(6.0 * b_double / mass_ratio)
field_vcm = field_area * density * 1e8
field_vm = 100.0 * field_vcm
mean_inverse_v = np.sqrt(2.0 * sc.m_e / (np.pi * kTe * sc.e))
mean_v = np.sqrt(8.0 * kTe * sc.e / (np.pi * sc.m_e))
drift = 2.0 / 3.0 * sc.e * field_vm * path * 1e-10 / sc.m_e * mean_inverse_v
heating = field_vm * drift * 1e-9
loss = 4.0 / mass_ratio * mean_v / (path * 1e-10) * (kTe - kT) * 1e-9
relax_ns = 1.5 * kT / loss
relax_distance = drift * relax_ns * 10.0
sigma_limit = sigma * 0.1 / maxwell_td
temperature_limit = temperature * 0.1 / maxwell_td

# ---- energy-dependent cross section ----
root_energy = np.linspace(0.0, np.sqrt(1.5), 5001)
energy = root_energy**2


def mean_for_field(reduced_field, cross_section):
    heating_term = mass_ratio * (reduced_field / cross_section)**2 / 6.0
    log_f = -cumulative_trapezoid(energy / (kT * energy + heating_term),
                                  energy, initial=0.0)
    f0 = np.exp(log_f)
    return (trapezoid(root_energy**4 * f0, root_energy)
            / trapezoid(root_energy**2 * f0, root_energy))


def doubling_field(cross_section):
    return 10.0 * brentq(lambda q: mean_for_field(q, cross_section) - 3.0 * kT,
                         0.002, 0.03)


sigma_zero, sigma_high, energy_high = 5.0, 6.5, 0.3
rising_sigma = sigma_zero + (sigma_high - sigma_zero) * np.sqrt(energy / energy_high)
constant_td = doubling_field(np.full_like(energy, sigma))
rising_td = doubling_field(rising_sigma)
assert abs(constant_td / swarm_td - 1.0) < 1e-3
assert max(maxwell_td, swarm_td, rising_td) < 0.1

# ---- other neglected effects ----
coulomb = sc.e / (4.0 * np.pi * sc.epsilon_0) * 1e10  # eV angstrom
mean_energy = 3.0 * kT
closest = coulomb / (2.0 * mean_energy)
ionization = 1e-9
for _ in range(50):
    debye = np.sqrt(kTe / (4.0 * np.pi * ionization * density * coulomb))
    coulomb_log = np.log(debye / closest)
    coulomb_sigma = 4.0 * np.pi * closest**2 * coulomb_log
    ionization = 2.0 / mass_ratio * sigma / coulomb_sigma
threshold = 20.0
x_threshold = threshold / kT
log_tail = (-x_threshold + b_double * np.log1p(x_threshold / b_double)) / np.log(10)
wave_number = np.sqrt(2.0 * sc.m_e * mean_energy * sc.e) / sc.hbar * 1e-10
wave_ratio = 1.0 / (wave_number * path)
helium_loss_area = 4.0 / mass_ratio * sigma * (kTe - kT)
impurity_loss_area = 1.0
impurity_ppm = 1e6 * helium_loss_area / impurity_loss_area

print(f"Gas temperature: {temperature:.0f} K")
print(f"Gas pressure: {pressure_torr:.0f} Torr")
print(f"Rough constant cross section: {sigma:.1f} angstrom^2")
print(f"Helium atom/electron mass ratio: {mass_ratio:.1f}")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Thermal mean energy: {1.5*kT:.4f} eV")
print(f"Doubled mean energy: {mean_energy:.4f} eV")
print(f"Gas density: {density:.4e} angstrom^-3")
print(f"Mean free path: {path:.1f} angstrom")
print(f"Maxwellian doubling field: {maxwell_td:.4f} Td")
print(f"Same field at stated pressure: {field_vcm:.2f} V/cm")
print(f"Energy gained along one free path: {field_vm*path*1e-10:.3e} eV")
print(f"Maxwellian drift speed: {drift:.1f} m/s")
print(f"Maxwellian mean electron speed: {mean_v:.3e} m/s")
print(f"Maxwellian mobility: {drift/field_vm*1e4:.0f} cm2/Vs")
print(f"Maxwellian field heating per electron: {heating:.5f} eV/ns")
print(f"Maxwellian recoil loss per electron: {loss:.5f} eV/ns")
print(f"Excess energy / loss power: {relax_ns:.3f} ns")
print(f"Drift distance in that time: {relax_distance:.0f} angstrom")
print(f"Largest cross section for 0.1 Td (Maxwellian): {sigma_limit:.2f} angstrom^2")
print(f"Highest gas temperature for 0.1 Td (Maxwellian): {temperature_limit:.0f} K")
print(f"Swarm parameter b at doubling: {b_double:.4f} (dimensionless)")
print(f"Non-Maxwellian doubling field: {swarm_td:.4f} Td")
print(f"Maxwellian excess over swarm field: {100*(maxwell_td/swarm_td-1):.2f} percent")
print(f"Rough cross section at zero energy: {sigma_zero:.1f} angstrom^2")
print(f"Rough cross section at {energy_high:.1f} eV: {sigma_high:.1f} angstrom^2")
print(f"Doubling field with rising cross section: {rising_td:.4f} Td")
print(f"Coulomb logarithm: {coulomb_log:.2f} (dimensionless)")
print(f"Ionization degree where estimated e-e and recoil rates match: {ionization:.2e} (fraction)")
print(f"Rough electronic threshold: {threshold:.0f} eV")
print(f"log10 of f0(threshold)/f0(0): {log_tail:.0f} (dimensionless)")
print(f"Reduced wavelength / free path: {wave_ratio:.4f} (dimensionless)")
print(f"Helium energy-loss cross section: {helium_loss_area:.3e} eV angstrom^2")
print(f"Assumed impurity loss cross section: {impurity_loss_area:.1f} eV angstrom^2")
print(f"Impurity matching helium loss: {impurity_ppm:.0f} ppm")
print(f"Largest recoil-formula error: {recoil_error:.2e} (relative)")
print(f"Largest balance-law error: {balance_error:.2e} (relative)")
print(f"Monte Carlo model mass ratio: {model_mass:.0f} (dimensionless)")
print(f"Monte Carlo mean energy / thermal: {mc_energy/1.5:.3f} (dimensionless)")
print(f"Monte Carlo drift / predicted: {mc_drift/theory_drift:.3f} (dimensionless)")
print("all tests passed")
```

Running it gives:

```
Gas temperature: 300 K
Gas pressure: 760 Torr
Rough constant cross section: 6.0 angstrom^2
Helium atom/electron mass ratio: 7296.3
Thermal energy kT: 0.02585 eV
Thermal mean energy: 0.0388 eV
Doubled mean energy: 0.0776 eV
Gas density: 2.4463e-05 angstrom^-3
Mean free path: 6813.0 angstrom
Maxwellian doubling field: 0.0890 Td
Same field at stated pressure: 21.76 V/cm
Energy gained along one free path: 1.483e-03 eV
Maxwellian drift speed: 1454.6 m/s
Maxwellian mean electron speed: 1.522e+05 m/s
Maxwellian mobility: 6684 cm2/Vs
Maxwellian field heating per electron: 0.00317 eV/ns
Maxwellian recoil loss per electron: 0.00317 eV/ns
Excess energy / loss power: 12.250 ns
Drift distance in that time: 178186 angstrom
Largest cross section for 0.1 Td (Maxwellian): 6.74 angstrom^2
Highest gas temperature for 0.1 Td (Maxwellian): 337 K
Swarm parameter b at doubling: 3.7908 (dimensionless)
Non-Maxwellian doubling field: 0.0866 Td
Maxwellian excess over swarm field: 2.72 percent
Rough cross section at zero energy: 5.0 angstrom^2
Rough cross section at 0.3 eV: 6.5 angstrom^2
Doubling field with rising cross section: 0.0847 Td
Coulomb logarithm: 6.65 (dimensionless)
Ionization degree where estimated e-e and recoil rates match: 2.28e-09 (fraction)
Rough electronic threshold: 20 eV
log10 of f0(threshold)/f0(0): -327 (dimensionless)
Reduced wavelength / free path: 0.0010 (dimensionless)
Helium energy-loss cross section: 8.504e-05 eV angstrom^2
Assumed impurity loss cross section: 1.0 eV angstrom^2
Impurity matching helium loss: 85 ppm
Largest recoil-formula error: 2.74e-04 (relative)
Largest balance-law error: 4.48e-04 (relative)
Monte Carlo model mass ratio: 400 (dimensionless)
Monte Carlo mean energy / thermal: 2.000 (dimensionless)
Monte Carlo drift / predicted: 1.002 (dimensionless)
all tests passed
```
